# Aminoborane's rotation barrier with planar and relaxed nitrogen: a program that tests the result

```python
# Result under test: at the perpendicular geometry of H2NBH2, planar nitrogen
# is unstable to pyramidalisation, so relaxing it lowers the rotation barrier.
# A = planar molecule; B = perpendicular with planar N; C = perpendicular with
# relaxed N. tau = tilt of the HNH bisector from the continued B-N axis.
# Internal coordinates: BN, NH, half HNH, tau, BH1, BH2, HBN1, HBN2.
# Algebra and code use bohr, radian and hartree; printed energies are in eV.
import os
for variable in ("OMP_NUM_THREADS", "OPENBLAS_NUM_THREADS", "MKL_NUM_THREADS"):
    os.environ[variable] = "1"
import numpy as np
from scipy import constants as const
from pyscf import gto, scf, mp, ao2mo, lib

lib.num_threads(1)
scf.hf.MUTE_CHKFILE = True
EV = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10
AMU = const.atomic_mass / const.m_e
KJ = const.e * const.N_A / 1000
SYMBOLS = ["B", "N", "H", "H", "H", "H"]


def show(*items):
    print(*items, flush=True)


def coordinates(q, phi):
    bn, nh, eta, tau, bh1, bh2, beta1, beta2 = q
    across = np.array([np.cos(phi), np.sin(phi), 0.0])
    normal = np.array([-np.sin(phi), np.cos(phi), 0.0])
    axis = np.array([0.0, 0.0, 1.0])
    bisector = np.cos(tau) * axis + np.sin(tau) * normal
    nitrogen = bn * axis
    return np.array([
        np.zeros(3), nitrogen,
        bh1 * np.array([np.sin(beta1), 0, np.cos(beta1)]),
        bh2 * np.array([-np.sin(beta2), 0, np.cos(beta2)]),
        nitrogen + nh * (np.cos(eta) * bisector + np.sin(eta) * across),
        nitrogen + nh * (np.cos(eta) * bisector - np.sin(eta) * across)])


def molecule(x, basis="6-31g*", spin=0):
    return gto.M(atom=list(zip(SYMBOLS, x.tolist())), unit="Bohr",
                 basis=basis, spin=spin, verbose=0)


def hartree_fock(x, guess=None):
    mf = scf.RHF(molecule(x))
    mf.conv_tol = 1e-10
    mf.kernel(dm0=guess)
    assert mf.converged
    return mf


def jacobian(q, phi):
    step = 1e-5
    columns = []
    for shift in np.eye(8) * step:
        change = coordinates(q + shift, phi) - coordinates(q - shift, phi)
        columns.append(change.ravel() / (2 * step))
    return np.array(columns).T


def optimise(q_start, phi, free):
    # Quasi-Newton steps in scaled coordinates, one gradient per step.
    stiffness = np.diag([0.45, 1.0, 0.6, 0.12, 0.24, 0.24, 0.28, 0.28])
    scale = np.sqrt(np.diag(free.T @ stiffness @ free))
    y = np.zeros(len(scale))
    inverse = np.eye(len(scale))
    dm, old_slope, step = None, None, None
    for _ in range(25):
        q = q_start + free @ (y / scale)
        mf = hartree_fock(coordinates(q, phi), dm)
        dm = np.asarray(mf.make_rdm1())
        gradient = mf.nuc_grad_method().kernel().ravel()
        slope = (free.T @ jacobian(q, phi).T @ gradient) / scale
        if np.abs(slope).max() < 8e-5:
            break
        if old_slope is not None:
            change = slope - old_slope
            product = change @ step
            if product > 0:
                left = np.eye(len(y)) - np.outer(step, change) / product
                inverse = left @ inverse @ left.T + np.outer(step, step) / product
        step = -inverse @ slope
        step *= min(1.0, 0.15 / np.linalg.norm(step))
        y = y + step
        old_slope = slope
    residual = np.abs(gradient).max()
    assert residual < 3e-4, residual
    return q, mf, residual


def start(bn, nh, eta, tau, bh, beta):
    return np.array([bn / BOHR, nh / BOHR, np.radians(eta), np.radians(tau),
                     bh / BOHR, bh / BOHR, np.radians(beta), np.radians(beta)])


def angle(x, first, centre, last):
    u, v = x[first] - x[centre], x[last] - x[centre]
    return np.arccos(u @ v / np.linalg.norm(u) / np.linalg.norm(v))


planar_free = np.zeros((8, 5))
for row, column in [(0, 0), (1, 1), (2, 2), (4, 3), (5, 3), (6, 4), (7, 4)]:
    planar_free[row, column] = 1
PHI = {"A": 0.0, "B": np.pi / 2, "C": np.pi / 2}
Q, MF, RESIDUAL, X, angle_sum = {}, {}, {}, {}, {}
show("RHF/6-31G*; A planar, B perpendicular planar N, C relaxed N")
for name, guess, free in [
        ("A", start(1.39, 0.995, 57, 0, 1.19, 119), planar_free),
        ("B", start(1.46, 0.99, 57, 0, 1.20, 120), planar_free),
        ("C", start(1.47, 1.00, 53.5, 52, 1.20, 120), np.eye(8))]:
    q, MF[name], RESIDUAL[name] = optimise(guess, PHI[name], free)
    Q[name] = q
    X[name] = x = coordinates(q, PHI[name])
    hnb = angle(x, 4, 1, 0)
    assert abs(np.cos(hnb) + np.cos(q[2]) * np.cos(q[3])) < 1e-10
    angle_sum[name] = np.degrees(hnb + angle(x, 5, 1, 0) + angle(x, 4, 1, 5))
    show(f"{name} total energy: {MF[name].e_tot * EV:.4f} eV")
    show(f"{name} BN, NH lengths: {q[0]*BOHR:.4f}, {q[1]*BOHR:.4f} angstrom")
    show(f"{name} BH lengths: {q[4]*BOHR:.4f}, {q[5]*BOHR:.4f} angstrom")
    show(f"{name} HNH angle, tilt: {np.degrees(2*q[2]):.2f}, "
         f"{np.degrees(q[3]):.2f} degrees")
    show(f"{name} HBN angles: {np.degrees(q[6]):.2f}, "
         f"{np.degrees(q[7]):.2f} degrees")
    show(f"{name} angle sum at N: {angle_sum[name]:.2f} degrees")
assert angle_sum["C"] < 350

barrier_planar = (MF["B"].e_tot - MF["A"].e_tot) * EV
barrier_relaxed = (MF["C"].e_tot - MF["A"].e_tot) * EV
gain = barrier_planar - barrier_relaxed
assert barrier_relaxed > 0 and gain > 0.01
show(f"largest residual gradient: {max(RESIDUAL.values())*EV/BOHR:.5f} eV/angstrom")
show(f"barrier, planar N: {barrier_planar:.4f} eV = {barrier_planar*KJ:.1f} kJ/mol")
show(f"barrier, relaxed N: {barrier_relaxed:.4f} eV = {barrier_relaxed*KJ:.1f} kJ/mol")
show(f"lowering by pyramidalisation: {gain:.4f} eV = {gain*KJ:.1f} kJ/mol")


def boron_odd(mol):
    return np.array([lab[0] == 0 and lab[3] in ("y", "xy", "yz")
                     for lab in mol.ao_labels(fmt=None)])


def energy_without_acceptor(x, guess):
    # Remove boron functions that change sign on reflection in the BH2 plane.
    mol = molecule(x)
    keep = np.flatnonzero(~boron_odd(mol))
    pair = np.ix_(keep, keep)
    overlap = mol.intor("int1e_ovlp")[pair]
    core = scf.hf.get_hcore(mol)[pair]
    repulsion = mol.intor("int2e")[np.ix_(keep, keep, keep, keep)]
    mf = scf.RHF(mol)
    mf.get_ovlp = lambda *args: overlap
    mf.get_hcore = lambda *args: core
    mf._eri = ao2mo.restore(8, repulsion, len(keep))
    mf.conv_tol = 1e-10
    mf.kernel(dm0=np.asarray(guess)[pair])
    assert mf.converged
    return mf.e_tot


small = 0.05
curvature, curvature_slope, curvature_cut, penalty = {}, {}, {}, {}
for name in "AB":
    q_tilted = Q[name].copy()
    q_tilted[3] = small
    x_tilted = coordinates(q_tilted, PHI[name])
    dm = np.asarray(MF[name].make_rdm1())
    tilted = hartree_fock(x_tilted, dm)
    curvature[name] = 2 * (tilted.e_tot - MF[name].e_tot) / small**2
    force = tilted.nuc_grad_method().kernel().ravel()
    tangent = jacobian(q_tilted, PHI[name])[:, 3]
    curvature_slope[name] = force @ tangent / small
    assert abs(curvature[name] - curvature_slope[name]) < 1e-3
    cut_flat = energy_without_acceptor(X[name], dm)
    cut_tilted = energy_without_acceptor(x_tilted, dm)
    curvature_cut[name] = 2 * (cut_tilted - cut_flat) / small**2
    penalty[name] = cut_flat - MF[name].e_tot
    show(f"{name} tilt curvature, energies: {curvature[name]*EV:.4f} eV/rad^2")
    show(f"{name} tilt curvature, slope: {curvature_slope[name]*EV:.4f} eV/rad^2")
    show(f"{name} curvature, acceptor removed: {curvature_cut[name]*EV:.4f} eV/rad^2")
    show(f"{name} acceptor-removal penalty: {penalty[name]*EV:.4f} eV")
# The last structure treated is B: test its reflection symmetry and torsion.
q_tilted[3] = -small
mirror = hartree_fock(coordinates(q_tilted, PHI["B"]), dm)
assert abs(mirror.e_tot - tilted.e_tot) < 1e-8
turned = hartree_fock(coordinates(Q["B"], PHI["B"] + small), dm)
torsion_b = 2 * (turned.e_tot - MF["B"].e_tot) / small**2
show(f"B torsional curvature: {torsion_b*EV:.4f} eV/rad^2")
assert torsion_b < 0
assert curvature["A"] > 0 > curvature["B"]
assert curvature_cut["A"] < curvature["A"]
assert penalty["A"] > penalty["B"] > 0

acceptor_population, lone_population, coupling = {}, {}, {}
for name in "ABC":
    mf = MF[name]
    labels = mf.mol.ao_labels(fmt=None)
    population = np.einsum("ij,ji->i", np.asarray(mf.make_rdm1()), mf.get_ovlp())
    odd_b = boron_odd(mf.mol)
    acceptor_population[name] = population[odd_b].sum()
    direction = "y" if name == "A" else "x"
    lone = np.array([lab[0] == 1 and "p" in lab[2] and lab[3] == direction
                     for lab in labels])
    lone_population[name] = population[lone].sum()
    if name == "A":
        donor = lone
    else:
        donor = np.array([lab[0] == 1 and lab[3] not in ("y", "xy", "yz")
                          for lab in labels])
    coupling[name] = np.abs(mf.get_fock()[np.ix_(donor, odd_b)]).max()
show("B-acceptor Mulliken populations A, B, C:",
     *[f"{acceptor_population[name]:.3f}" for name in "ABC"], "electrons")
show("N lone-pair p populations A, B:",
     *[f"{lone_population[name]:.3f}" for name in "AB"], "electrons")
show("largest donor-acceptor Fock elements A, B, C:",
     *[f"{coupling[name]*EV:.2e}" for name in "ABC"], "eV")
assert acceptor_population["A"] > acceptor_population["B"]
assert lone_population["B"] > 1.5
assert coupling["A"] > 0.01
assert max(coupling["B"], coupling["C"]) < 1e-6

triplet = scf.UHF(molecule(X["C"], spin=2))
triplet.kernel()
assert triplet.converged and triplet.e_tot > MF["C"].e_tot
show(f"triplet above singlet at C: {(triplet.e_tot-MF['C'].e_tot)*EV:.3f} eV")


def modes(name):
    mf = MF[name]
    hessian = mf.Hessian().kernel().transpose(0, 2, 1, 3).reshape(18, 18)
    masses = np.repeat(mf.mol.atom_mass_list(isotope_avg=True), 3) * AMU
    values, vectors = np.linalg.eigh(hessian / np.sqrt(np.outer(masses, masses)))
    order = np.argsort(np.abs(values))
    omega = np.sqrt(np.abs(values))
    # Six motions are overall translation and rotation.
    assert omega[order[5]] < 0.3 * omega[order[6]]
    kept = order[6:]
    imaginary = []
    for i in kept[values[kept] < 0]:
        v = vectors[:, i].reshape(6, 3)
        reflected = v[[0, 1, 2, 3, 5, 4]] * np.array([1, -1, 1])
        imaginary.append((omega[i], np.sum(v * reflected)))
    return omega[kept[values[kept] > 0]], imaginary


REAL, IMAG = {}, {}
for name in "AC":
    REAL[name], IMAG[name] = modes(name)
show("imaginary modes in A, C:", len(IMAG["A"]), len(IMAG["C"]))
assert len(IMAG["A"]) == 0 and len(IMAG["C"]) == 1
assert IMAG["C"][0][1] < -0.99

temperature = 400.0
kt = const.k * temperature / const.e
zpe_change = 0.5 * (REAL["C"].sum() - REAL["A"].sum()) * EV


def vibrational_free_energy(name):
    quantum = REAL[name] * EV
    return np.sum(quantum / 2 + kt * np.log1p(-np.exp(-quantum / kt)))


free_change = vibrational_free_energy("C") - vibrational_free_energy("A")
imaginary_c = IMAG["C"][0][0] * EV
wigner = 1 + (imaginary_c / kt)**2 / 24
show(f"C imaginary torsion quantum: {imaginary_c:.4f} eV")
show(f"zero-point change of relaxed barrier: {zpe_change:.4f} eV")
show(f"chosen temperature, thermal energy: {temperature:.0f} K, {kt:.5f} eV")
show(f"vibrational free-energy change, including zero point: {free_change:.4f} eV")
show(f"rate factor from barrier lowering: {np.exp(gain/kt):.3g} (no unit)")
show(f"Wigner tunnelling factor at C: {wigner:.3f} (no unit)")

large_hf, large_mp2 = {}, {}
for name in "ABC":
    mf = scf.RHF(molecule(X[name], "6-311++g**"))
    mf.kernel()
    assert mf.converged
    correlated = mp.MP2(mf, frozen=2)
    correlated.kernel(with_t2=False)
    large_hf[name], large_mp2[name] = mf.e_tot, correlated.e_tot
for label, energies in [("HF/6-311++G**", large_hf), ("MP2/6-311++G**", large_mp2)]:
    show(f"{label} barriers planar, relaxed N: "
         f"{(energies['B']-energies['A'])*EV:.4f}, "
         f"{(energies['C']-energies['A'])*EV:.4f} eV")
    show(f"{label} lowering: {(energies['B']-energies['C'])*EV:.4f} eV")
assert large_mp2["A"] < large_mp2["C"] < large_mp2["B"]
print("done: every assertion held")
```

Printed output:

```
RHF/6-31G*; A planar, B perpendicular planar N, C relaxed N
A total energy: -2217.4037 eV
A BN, NH lengths: 1.3893, 0.9955 angstrom
A BH lengths: 1.1921, 1.1921 angstrom
A HNH angle, tilt: 113.59, 0.00 degrees
A HBN angles: 119.37, 119.37 degrees
A angle sum at N: 360.00 degrees
B total energy: -2215.9365 eV
B BN, NH lengths: 1.4568, 0.9947 angstrom
B BH lengths: 1.2001, 1.2001 angstrom
B HNH angle, tilt: 113.75, 0.00 degrees
B HBN angles: 121.70, 121.70 degrees
B angle sum at N: 360.00 degrees
C total energy: -2216.1281 eV
C BN, NH lengths: 1.4714, 1.0074 angstrom
C BH lengths: 1.1924, 1.1997 angstrom
C HNH angle, tilt: 104.04, 56.05 degrees
C HBN angles: 120.00, 122.12 degrees
C angle sum at N: 324.24 degrees
largest residual gradient: 0.00325 eV/angstrom
barrier, planar N: 1.4672 eV = 141.6 kJ/mol
barrier, relaxed N: 1.2756 eV = 123.1 kJ/mol
lowering by pyramidalisation: 0.1916 eV = 18.5 kJ/mol
A tilt curvature, energies: 0.6760 eV/rad^2
A tilt curvature, slope: 0.6765 eV/rad^2
A curvature, acceptor removed: 0.0669 eV/rad^2
A acceptor-removal penalty: 1.0670 eV
B tilt curvature, energies: -0.7518 eV/rad^2
B tilt curvature, slope: -0.7503 eV/rad^2
B curvature, acceptor removed: -0.6487 eV/rad^2
B acceptor-removal penalty: 0.1168 eV
B torsional curvature: -3.6716 eV/rad^2
B-acceptor Mulliken populations A, B, C: 0.261 0.030 0.047 electrons
N lone-pair p populations A, B: 1.739 1.918 electrons
largest donor-acceptor Fock elements A, B, C: 7.63e+00 7.43e-15 2.69e-15 eV
triplet above singlet at C: 3.826 eV
imaginary modes in A, C: 0 1
C imaginary torsion quantum: 0.0924 eV
zero-point change of relaxed barrier: -0.0836 eV
chosen temperature, thermal energy: 400 K, 0.03447 eV
vibrational free-energy change, including zero point: -0.0806 eV
rate factor from barrier lowering: 259 (no unit)
Wigner tunnelling factor at C: 1.300 (no unit)
HF/6-311++G** barriers planar, relaxed N: 1.4099, 1.2566 eV
HF/6-311++G** lowering: 0.1532 eV
MP2/6-311++G** barriers planar, relaxed N: 1.5830, 1.3836 eV
MP2/6-311++G** lowering: 0.1994 eV
done: every assertion held
```
